# Why Bond-Angle Disorder Reaches d Hopping Before s Hopping: a program that tests the result

```python
"""
Result under test: at fixed bond length a metal s-s hopping is independent of
bond direction, while the d-d hopping matrix T(u) changes at first order in a
tilt. Its correlation is tr T(u)T(u') = sum_L a_L^2 P_L(cos tilt), L = 0,2,4.
The consequences are tested for trimers, a 12-neighbour shell and an MO8 unit.
Symbols: u = unit bond vector; V = (sigma, pi, delta) hoppings in eV;
gap = bare metal level minus oxygen p level (oxygen p level = 0).
d order: xy, yz, 3z2-r2, xz, x2-y2. Lengths in angstrom, energies in eV.
All material parameters are round model values in the rough regime of HfO2.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.special import eval_legendre
from pyscf import gto

rng = np.random.default_rng(7)
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
KT = constants.k * 300 / constants.e

d_mo = 2.2
lattice = 4 * d_mo / np.sqrt(3)
d_mm = lattice / np.sqrt(2)
V_ss = -0.6
V_dd = (-0.6, 0.4, -0.1)
V_sp = 2.0
V_pd = (-2.5, 1.2)
V_pp = (0.6, -0.15)
gap = 5.0
rms_tilt = np.radians(10.0)
zeta = 0.2
spread_mm, spread_mo = 0.10, 0.05

Q = np.zeros((5, 3, 3))
for index, (i, j) in {0: (0, 1), 1: (1, 2), 3: (0, 2)}.items():
    Q[index, i, j] = Q[index, j, i] = 1 / np.sqrt(2)
Q[2] = np.diag([-1, -1, 2]) / np.sqrt(6)
Q[4] = np.diag([1, -1, 0]) / np.sqrt(2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def normalize(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v, axis=-1, keepdims=True)


def dd_block(u, V):
    Au = np.einsum("aij,...j->...ai", Q, u)
    q = np.einsum("...ai,...i->...a", Au, u)
    qq = q[..., :, None] * q[..., None, :]
    sigma = 1.5 * qq
    pi = 2 * (Au @ np.swapaxes(Au, -1, -2) - qq)
    return V[0] * sigma + V[1] * pi + V[2] * (np.eye(5) - sigma - pi)


def pd_block(u, V):
    """Rows: d orbitals at the origin; columns: p orbitals at +u."""
    Au = np.einsum("aij,...j->...ai", Q, u)
    q = np.einsum("...ai,...i->...a", Au, u)
    qu = q[..., :, None] * u[..., None, :]
    return V[0] * np.sqrt(1.5) * qu + V[1] * np.sqrt(2) * (Au - qu)


def rank_weights(V):
    s, p, d = V
    return np.array([(s + 2*p + 2*d) / np.sqrt(5),
                     (-2*s - 2*p + 4*d) / np.sqrt(14),
                     (6*s - 8*p + 2*d) / np.sqrt(70)])


def tilt_bonds(u, rms):
    g = rng.normal(size=u.shape) * rms / np.sqrt(2)
    t = g - np.sum(g * u, axis=-1, keepdims=True) * u
    b = np.linalg.norm(t, axis=-1, keepdims=True)
    return np.cos(b) * u + np.sinc(b / np.pi) * t


def hybrid_level(w):
    return gap / 2 + np.sqrt(gap**2 / 4 + w)


# --- Two-centre forms against kinetic-energy integrals of real orbitals
def kinetic_blocks(u):
    basis = {"H": [[0, [0.15, 1.0]], [1, [0.14, 1.0]], [2, [0.12, 1.0]]]}
    position = tuple(float(x) for x in d_mm * u)
    mol = gto.M(atom=[["H", (0.0, 0.0, 0.0)], ["H", position]],
                basis=basis, unit="Angstrom", verbose=0)
    K = mol.intor("int1e_kin_sph")[:9, 9:] * HARTREE
    return K[0, 0], K[0, 1:4], K[4:, 1:4], K[4:, 4:]


ss0, sp0, pd0, dd0 = kinetic_blocks(np.array([0.0, 0.0, 1.0]))
ss_list, z2_list = [], []
for u in normalize(rng.normal(size=(30, 3))):
    ss, sp, pd, dd = kinetic_blocks(u)
    assert np.allclose(sp, sp0[2] * u, atol=1e-8)
    assert np.allclose(pd, pd_block(u, (pd0[2, 2], pd0[3, 0])), atol=1e-8)
    assert np.allclose(dd, dd_block(u, (dd0[2, 2], dd0[3, 3], dd0[0, 0])),
                       atol=1e-8)
    ss_list.append(ss)
    z2_list.append(dd[2, 2])
assert np.ptp(ss_list) < 1e-8 and np.ptp(z2_list) > 1e-3

# --- Change of one hopping matrix, for general and for canonical parameters
for _ in range(20):
    V = rng.normal(size=3)
    u, v = normalize(rng.normal(size=(2, 3)))
    direct = np.linalg.norm(dd_block(u, V) - dd_block(v, V))**2
    legendre = eval_legendre([0, 2, 4], u @ v)
    assert np.isclose(direct, 2 * rank_weights(V)**2 @ (1 - legendre))
    b = 1e-4
    side = normalize(np.cross(u, v))
    small = np.linalg.norm(dd_block(np.cos(b)*u + np.sin(b)*side, V)
                           - dd_block(u, V)) / b
    slope = np.sqrt(6 * (V[0] - V[1])**2 + 4 * (V[1] - V[2])**2)
    assert np.isclose(small, slope, rtol=1e-5)
weights = rank_weights(V_dd)
assert np.allclose(weights[:2], 0)
zaxis = np.array([0.0, 0.0, 1.0])
tilted = np.array([np.sin(rms_tilt), 0.0, np.cos(rms_tilt)])
T0, T1 = dd_block(zaxis, V_dd), dd_block(tilted, V_dd)
print("ONE METAL-METAL HOP")
show("Metal-oxygen distance", d_mo, "angstrom", 2)
show("Metal-metal distance", d_mm, "angstrom", 3)
show("V_ss sigma", V_ss, "eV", 2)
print("V_dd sigma, pi, delta:", *V_dd, "eV")
show("Kinetic s-s element, Gaussian test", ss0, "eV")
show("Its spread over 30 directions", np.ptp(ss_list), "eV", 8)
show("Kinetic z2-z2 element, minimum", min(z2_list), "eV")
show("Kinetic z2-z2 element, maximum", max(z2_list), "eV")
show("Tilt (also rms tilt below)", np.degrees(rms_tilt), "degree", 1)
show("Norm of d-d matrix", np.linalg.norm(T0), "eV")
show("Norm of its change on tilt", np.linalg.norm(T1 - T0), "eV")
show("First-order estimate of change", rms_tilt * np.sqrt(
    6*(V_dd[0]-V_dd[1])**2 + 4*(V_dd[1]-V_dd[2])**2), "eV")
show("z2-z2 element after tilt", T1[2, 2], "eV")
show("z2-xz element after tilt", T1[2, 3], "eV")


# --- Dimer and trimer spectra
def trimer(angle, kind, end_hop=False):
    a = np.array([1.0, 0.0, 0.0])
    c = np.array([np.cos(angle), np.sin(angle), 0.0])
    if kind == "s":
        hop, power = (lambda u: np.array([[V_ss]])), 2
    else:
        hop, power = (lambda u: dd_block(u, V_dd)), 5
    far = hop(normalize(c - a)) * (2*np.sin(angle/2))**(-power) * end_hop
    O = np.zeros_like(far)
    return np.block([[O, hop(a), far], [hop(a), O, hop(c)],
                     [far, hop(c), O]])


def lowest(H):
    return np.linalg.eigvalsh(H)[0]


zero = np.zeros((5, 5))
dimer0 = np.linalg.eigvalsh(np.block([[zero, T0], [T0, zero]]))
dimer1 = np.linalg.eigvalsh(np.block([[zero, T1], [T1, zero]]))
assert np.allclose(dimer0, dimer1)
squares = np.array(V_dd)**2
fourth_self = squares**2 @ np.array([1, 2, 2])
for angle in np.radians([75, 90, 120, 150, 180]):
    H = trimer(angle, "d")
    formula = 4 * (fourth_self + rank_weights(squares)**2
                   @ eval_legendre([0, 2, 4], np.cos(angle)))
    assert np.isclose(np.trace(H @ H @ H @ H), formula)
    assert np.isclose(lowest(trimer(angle, "s")), np.sqrt(2) * V_ss)
assert abs(lowest(trimer(np.pi/2, "d")) - lowest(trimer(np.pi, "d"))) > 0.01
print("TRIMER, LOWEST LEVEL")
show("s, every bond angle", lowest(trimer(np.pi/2, "s")), "eV")
for angle in (180, 120, 90):
    show(f"d, {angle} degree", lowest(trimer(np.radians(angle), "d")), "eV")
for kind in "sd":
    change = (lowest(trimer(np.radians(110), kind, True))
              - lowest(trimer(np.radians(120), kind, True)))
    show(f"{kind}, 120 to 110 degree, ends coupled", change, "eV")


# --- Mean and fluctuating part of the hopping, then a 12-neighbour shell
def tilt_density(b):
    return 2 * b / rms_tilt**2 * np.exp(-(b / rms_tilt)**2)


def tilt_average(f):
    return quad(lambda b: tilt_density(b) * f(b), 0, 10 * rms_tilt,
                epsabs=1e-12)[0]


p4 = tilt_average(lambda b: eval_legendre(4, np.cos(b)))
nodes, node_weights = np.polynomial.legendre.leggauss(80)
beta = 5 * rms_tilt * (nodes + 1)
node_weights = 5 * rms_tilt * node_weights * tilt_density(beta)
mean_T = np.zeros((5, 5))
for phi in 2 * np.pi * np.arange(16) / 16:
    directions = np.stack([np.sin(beta)*np.cos(phi),
                           np.sin(beta)*np.sin(phi), np.cos(beta)], axis=1)
    mean_T += np.einsum("n,nab->ab", node_weights,
                        dd_block(directions, V_dd)) / 16
assert np.allclose(mean_T, p4 * T0, atol=1e-8)

shell = normalize([v for v in itertools.product((-1, 0, 1), repeat=3)
                   if np.abs(v).sum() == 2])
h0 = dd_block(shell, V_dd).sum(axis=0)
assert len(shell) == 12 and np.allclose(h0, np.diag(np.diag(h0)))
samples = 10000
many_shells = np.broadcast_to(shell, (samples, 12, 3))
h = dd_block(tilt_bonds(many_shells, rms_tilt), V_dd).sum(axis=1)
fluctuation = np.sqrt(np.mean(np.sum((h - p4*h0)**2, axis=(1, 2))))
predicted = np.sqrt(12 * weights[2]**2 * (1 - p4**2))
assert np.isclose(fluctuation, predicted, rtol=0.03)  # sampling error
stretch = 1 + rng.normal(size=(samples, 12)) * spread_mm / d_mm
s_length = (V_ss * stretch**-2).sum(axis=1)
d_length = np.einsum("nj,jab->nab", stretch**-5, dd_block(shell, V_dd))
print("TWELVE-NEIGHBOUR IN-PHASE SUM")
show("s sum, ordered and tilted", 12 * V_ss, "eV", 2)
show("d sum, ordered, e_g", h0[2, 2], "eV")
show("d sum, ordered, t_2g", h0[0, 0], "eV")
show("Mean d hopping factor <P4>", p4)
show("rms matrix fluctuation, formula", predicted, "eV")
show("rms matrix fluctuation, sampled", fluctuation, "eV")
show("Tilt spread of z2 diagonal sum", h[:, 2, 2].std(), "eV", 3)
show("Tilt spread of xy diagonal sum", h[:, 0, 0].std(), "eV", 3)
show("Metal-metal length spread", spread_mm, "angstrom", 2)
show("Length spread of s sum", s_length.std(), "eV", 3)
show("Length spread of z2 sum", d_length[:, 2, 2].std(), "eV", 3)
show("Length spread of xy sum", d_length[:, 0, 0].std(), "eV", 3)

# --- Isolated MO8 unit
cube = normalize(list(itertools.product((-1, 1), repeat=3)))
edges = [(i, j) for i in range(8) for j in range(i)
         if np.isclose(np.linalg.norm(cube[i] - cube[j]), 2 / np.sqrt(3))]
assert len(edges) == 12


def unit_hamiltonian(kind, U, ratio=None, oxygen_hop=False):
    ratio = np.ones(8) if ratio is None else ratio
    if kind == "s":
        T = V_sp * U[:, None, :] * ratio[:, None, None]**-2
    else:
        T = pd_block(U, V_pd) * ratio[:, None, None]**-3.5
    m = T.shape[1]
    H = np.zeros((m + 24, m + 24))
    H[:m, :m] = gap * np.eye(m)
    H[:m, m:] = np.concatenate(list(T), axis=1)
    H[m:, :m] = H[:m, m:].T
    if oxygen_hop:
        for i, j in edges:
            R = U[i] - U[j]
            length = np.linalg.norm(R)
            P = np.outer(R, R) / length**2
            block = V_pp[0] * P + V_pp[1] * (np.eye(3) - P)
            block *= (2 / np.sqrt(3) / length)**2
            a, b = m + 3*i, m + 3*j
            H[a:a+3, b:b+3] = H[b:b+3, a:a+3] = block
    return H


def metal_levels(kind, U, **options):
    count = 1 if kind == "s" else 5
    return np.linalg.eigvalsh(unit_hamiltonian(kind, U, **options))[-count:]


levels0 = metal_levels("d", cube)
s_level0 = metal_levels("s", cube)[0]
assert np.isclose(s_level0, hybrid_level(8 * V_sp**2))


def squeezed_cube(alpha):
    polar = np.arccos(1 / np.sqrt(3)) - alpha
    flat = normalize(cube[:, :2]) * np.sin(polar)
    return np.column_stack([flat, np.sign(cube[:, 2]) * np.cos(polar)])


alpha = np.radians(0.01)
pair = metal_levels("d", squeezed_cube(alpha))[:2]
split_w = 32 * np.sqrt(2) / 3 * V_pd[1]**2 * alpha
assert np.isclose(pair[1] - pair[0], split_w / (2*levels0[0] - gap),
                  rtol=0.005)  # remainder is second order in the tilt

tilt_s, tilt_d, len_s, len_d, oxy_s, oxy_d = [], [], [], [], [], []
for _ in range(400):
    U = tilt_bonds(cube, rms_tilt)
    ratio = 1 + rng.normal(size=8) * spread_mo / d_mo
    T = pd_block(U, V_pd)
    w = np.linalg.eigvalsh(np.einsum("jai,jbi->ab", T, T))
    d_levels = metal_levels("d", U)
    assert np.allclose(d_levels, hybrid_level(w))
    assert np.isclose(np.sum(d_levels * (d_levels - gap)),
                      8 * (V_pd[0]**2 + 2 * V_pd[1]**2))
    tilt_s.append(metal_levels("s", U)[0])
    tilt_d.append(d_levels)
    len_s.append(metal_levels("s", cube, ratio=ratio)[0])
    len_d.append(metal_levels("d", cube, ratio=ratio)[0])
    oxy_s.append(metal_levels("s", U, oxygen_hop=True)[0])
    oxy_d.append(metal_levels("d", U, oxygen_hop=True)[0])
tilt_d = np.array(tilt_d)
assert np.ptp(tilt_s) < 1e-10 and tilt_d[:, 0].std() > 1e-3

# Spin-orbit coupling: L from rotations of the d matrices
epsilon = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[i, j, k], epsilon[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = np.zeros((10, 10), complex)
for k in range(3):
    G = -epsilon[k]
    L = 1j * np.einsum("aij,bji->ab", Q, G @ Q - Q @ G)
    LS += np.kron(L, pauli[k] / 2)
assert np.allclose(np.linalg.eigvalsh(LS), [-1.5]*4 + [1.0]*6)
H_spin = np.kron(unit_hamiltonian("d", cube), np.eye(2)).astype(complex)
H_spin[:10, :10] += zeta * LS
soc_shift = np.linalg.eigvalsh(H_spin)[-10] - levels0[0]

print("ISOLATED MO8 UNIT, LEVELS ABOVE OXYGEN p")
show("Bare metal level", gap, "eV", 1)
show("V_sp sigma", V_sp, "eV", 1)
print("V_pd sigma, pi:", *V_pd, "eV")
show("s level, cube", s_level0, "eV")
show("s level spread on tilt, no s-d mixing", np.std(tilt_s), "eV", 8)
show("e_g level, cube", levels0[0], "eV")
show("t_2g level, cube", levels0[-1], "eV")
show("Lowest d level on tilt, mean", tilt_d[:, 0].mean(), "eV", 3)
show("Lowest d level on tilt, spread", tilt_d[:, 0].std(), "eV", 3)
show("Mean gap of lowest two d levels",
     (tilt_d[:, 1] - tilt_d[:, 0]).mean(), "eV", 3)
show("Metal-oxygen length spread", spread_mo, "angstrom", 2)
show("Length spread of s level", np.std(len_s), "eV", 3)
show("Length spread of lowest d level", np.std(len_d), "eV", 3)
print("V_pp sigma, pi at cube edge:", *V_pp, "eV")
show("Tilt spread with O-O hop, s, no s-d mixing", np.std(oxy_s), "eV", 3)
show("Tilt spread with O-O hop, lowest d", np.std(oxy_d), "eV", 3)
show("Spin-orbit parameter, rough", zeta, "eV", 1)
show("Spin-orbit shift of lowest d", soc_shift, "eV")


# --- Oxygen bridges: an angular route that remains open to s states
def bridge_levels(angle, coupling):
    u = np.array([[1.0, 0.0, 0.0], [np.cos(angle), np.sin(angle), 0.0]])
    H = np.zeros((5, 5))
    H[:2, :2] = gap * np.eye(2)
    H[:2, 2:] = coupling * u
    H[2:, :2] = H[:2, 2:].T
    return np.linalg.eigvalsh(H)[-2:]


bridge_s, bridge_d = [], []
for angle in np.radians([110, 120]):
    c = np.cos(angle)
    expected = np.sort(hybrid_level(V_sp**2 * np.array([1 + c, 1 - c])))
    assert np.allclose(bridge_levels(angle, V_sp), expected)
    weak = bridge_levels(angle, 0.1)
    assert np.isclose((weak[1] - weak[0]) / 2, 0.01 * abs(c) / gap, rtol=0.01)
    bridge_s.append(V_sp**2 * c / gap)
    end = np.array([c, np.sin(angle), 0.0])
    bridge_d.append(pd_block(np.array([1.0, 0.0, 0.0]), V_pd)
                    @ pd_block(end, V_pd).T / gap)

tetra = normalize([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
assert np.allclose(tetra.sum(axis=0), 0)
assert np.allclose(pd_block(tetra, V_pd).sum(axis=0)[[2, 4]], 0)
U = tilt_bonds(np.broadcast_to(tetra, (20000, 4, 3)), rms_tilt)
net_square = np.sum(U.sum(axis=1)**2, axis=1)
mean_cos = tilt_average(np.cos)
assert np.isclose(net_square.mean(), 4 * (1 - mean_cos**2), rtol=0.05)
push_s = 2 * V_sp**2 * net_square.mean() / gap
amplitude = pd_block(U, V_pd).sum(axis=1)[:, [2, 4], :]
push_d = 2 * np.mean(np.sum(amplitude**2, axis=2)) / gap
print("OXYGEN BRIDGES, SECOND-ORDER ESTIMATES")
show("s-O-s hop, 110 degree", bridge_s[0], "eV")
show("s-O-s hop, 120 degree", bridge_s[1], "eV")
show("d-O-d matrix change, 110 to 120",
     np.linalg.norm(bridge_d[1] - bridge_d[0]), "eV")
show("Fixed in-phase s state, mean second-order energy", push_s, "eV", 3)
show("Fixed in-phase e_g state, mean second-order energy", push_d, "eV", 3)
show("Thermal energy at 300 K", KT, "eV")
print("all assertions hold")
```

Output:

```
ONE METAL-METAL HOP
Metal-oxygen distance: 2.20 angstrom
Metal-metal distance: 3.593 angstrom
V_ss sigma: -0.60 eV
V_dd sigma, pi, delta: -0.6 0.4 -0.1 eV
Kinetic s-s element, Gaussian test: -0.2518 eV
Its spread over 30 directions: 0.00000000 eV
Kinetic z2-z2 element, minimum: -1.2346 eV
Kinetic z2-z2 element, maximum: 3.1127 eV
Tilt (also rms tilt below): 10.0 degree
Norm of d-d matrix: 0.8367 eV
Norm of its change on tilt: 0.4533 eV
First-order estimate of change: 0.4618 eV
z2-z2 element after tilt: -0.5119 eV
z2-xz element after tilt: -0.2806 eV
TRIMER, LOWEST LEVEL
s, every bond angle: -0.8485 eV
d, 180 degree: -0.8485 eV
d, 120 degree: -0.6991 eV
d, 90 degree: -0.7382 eV
s, 120 to 110 degree, ends coupled: -0.0132 eV
d, 120 to 110 degree, ends coupled: -0.0091 eV
TWELVE-NEIGHBOUR IN-PHASE SUM
s sum, ordered and tilted: -7.20 eV
d sum, ordered, e_g: 1.0500 eV
d sum, ordered, t_2g: -0.7000 eV
Mean d hopping factor <P4>: 0.8584
rms matrix fluctuation, formula: 1.4868 eV
rms matrix fluctuation, sampled: 1.4860 eV
Tilt spread of z2 diagonal sum: 0.201 eV
Tilt spread of xy diagonal sum: 0.221 eV
Metal-metal length spread: 0.10 angstrom
Length spread of s sum: 0.115 eV
Length spread of z2 sum: 0.117 eV
Length spread of xy sum: 0.149 eV
ISOLATED MO8 UNIT, LEVELS ABOVE OXYGEN p
Bare metal level: 5.0 eV
V_sp sigma: 2.0 eV
V_pd sigma, pi: -2.5 1.2 eV
s level, cube: 8.6847 eV
s level spread on tilt, no s-d mixing: 0.00000000 eV
e_g level, cube: 6.2323 eV
t_2g level, cube: 7.5474 eV
Lowest d level on tilt, mean: 6.205 eV
Lowest d level on tilt, spread: 0.043 eV
Mean gap of lowest two d levels: 0.189 eV
Metal-oxygen length spread: 0.05 angstrom
Length spread of s level: 0.085 eV
Length spread of lowest d level: 0.060 eV
V_pp sigma, pi at cube edge: 0.6 -0.15 eV
Tilt spread with O-O hop, s, no s-d mixing: 0.004 eV
Tilt spread with O-O hop, lowest d: 0.044 eV
Spin-orbit parameter, rough: 0.2 eV
Spin-orbit shift of lowest d: -0.0279 eV
OXYGEN BRIDGES, SECOND-ORDER ESTIMATES
s-O-s hop, 110 degree: -0.2736 eV
s-O-s hop, 120 degree: -0.4000 eV
d-O-d matrix change, 110 to 120: 0.4797 eV
Fixed in-phase s state, mean second-order energy: 0.193 eV
Fixed in-phase e_g state, mean second-order energy: 0.478 eV
Thermal energy at 300 K: 0.0259 eV
all assertions hold
```
